# Kane's deep band tail from a slowly varying Gaussian potential: a program that tests the result

```python
"""
Deep tail of a parabolic band in a slowly varying Gaussian potential:
    rho(-eps) ~ A sigma^2/(2 sqrt(2)) eps^(-3/2) exp(-eps^2/(2 sigma^2))
    A = (2 m/hbar^2)^(3/2)/(2 pi^2), spin included
eps   : binding energy below the mean band edge (eV)
sigma : rms potential energy (eV)
L     : length in the covariance sigma^2 exp(-r^2/(2 L^2)) (nm)
m     : isotropic carrier mass
The exact local average is A integral sqrt(t) g(E-t) dt, where t is local
kinetic energy and g is the normal density of the potential.
Hole energies increase into the valence band. Material inputs are rough.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import airy

rng = np.random.default_rng(2718)

# Model inputs
mass_ratio = 1.0
sigma = 0.05
corr_length = 10.0
gap = 0.70
fermi_depth = 0.35
temperature = 300.0
cell_side = 20.0
read_field = 0.05       # MV/cm
anisotropy = 4.0        # longitudinal mass / transverse mass

hbar2_over_m = const.hbar**2 / (mass_ratio * const.m_e * const.e) * 1e18
A = (2 / hbar2_over_m)**1.5 / (2 * np.pi**2)   # eV^-3/2 nm^-3
kT = const.k * temperature / const.e
beta = 1 / kT
to_cm3 = 1e21


def normal_density(v):
    return np.exp(-v**2 / (2 * sigma**2)) / (np.sqrt(2 * np.pi) * sigma)


def normal_third_derivative(v):
    z = v / sigma
    return (3 * z - z**3) * normal_density(v) / sigma**3


def smear(energy, local_function, kernel=normal_density):
    """Integrate local_function(t) kernel(energy-t), using t=s^2."""
    low = np.sqrt(max(0.0, energy - 12 * sigma))
    high = np.sqrt(max(0.0, energy) + 12 * sigma)
    return quad(lambda s: 2 * s * local_function(s*s) * kernel(energy - s*s),
                low, high, epsabs=0, epsrel=1e-10, limit=300)[0]


def rho(energy):
    return A * smear(energy, np.sqrt)


def tail(eps):
    return (A * sigma**2 / (2 * np.sqrt(2)) * eps**-1.5
            * np.exp(-eps**2 / (2 * sigma**2)))


def states_below(energy):
    return A * 2 / 3 * smear(energy, lambda t: t**1.5)


def mean_kinetic(energy):
    return smear(energy, lambda t: t**1.5) / smear(energy, np.sqrt)


def wavevectors(shape, spacing):
    axes = [2 * np.pi * np.fft.fftfreq(n, spacing) for n in shape]
    return np.meshgrid(*axes, indexing="ij")


def gaussian_field(shape, spacing, length):
    """Unit-variance periodic field with a Gaussian covariance."""
    k2 = sum(k**2 for k in wavevectors(shape, spacing))
    amplitude = np.exp(-k2 * length**2 / 4)
    amplitude /= np.sqrt(np.mean(amplitude**2))
    white = rng.standard_normal(shape)
    return np.fft.ifftn(np.fft.fftn(white) * amplitude).real


# Local density of states from explicit plane-wave counting
box = 20.0
radius = 30.3
n = np.arange(-31, 32)
n2 = n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2
counted = 2 * np.count_nonzero(n2 < radius**2)
top_energy = hbar2_over_m / 2 * (2 * np.pi * radius / box)**2
predicted = A * 2 / 3 * top_energy**1.5 * box**3
assert abs(counted / predicted - 1) < 5e-3

# Volume average over explicit fields; tolerances allow sampling noise
field_averages, gradient_averages = [], []
field_shape = (64, 64, 64)
k_axes = wavevectors(field_shape, 1.0)
field_length = 2.0
for _ in range(8):
    field = gaussian_field(field_shape, 1.0, field_length)
    local = np.sqrt(np.maximum(-sigma - sigma * field, 0))
    field_averages.append(A * local.mean())
    transform = np.fft.fftn(field)
    gradient2 = sum(np.fft.ifftn(1j * k * transform).real**2
                    for k in k_axes)
    gradient_averages.append(gradient2.mean())
field_ratio = np.mean(field_averages) / rho(-sigma)
gradient_ratio = np.mean(gradient_averages) * field_length**2 / 3
assert abs(field_ratio - 1) < 0.07
assert abs(gradient_ratio - 1) < 0.05

# Asymptotic power, error bounds and derived tail quantities
for x in (2, 3, 4, 5, 8, 20):
    ratio = rho(-x * sigma) / tail(x * sigma)
    assert 1 - 15 / (8 * x**2) < ratio < 1
x1, x2 = 20.0, 22.0
power = ((np.log(rho(-x2*sigma)) + x2**2/2
          - np.log(rho(-x1*sigma)) - x1**2/2) / np.log(x2/x1))
assert abs(power + 1.5) < 0.02
deep = x1 * sigma
error_coefficient = (1 - rho(-deep) / tail(deep)) * x1**2
assert abs(error_coefficient / (15 / 8) - 1) < 0.02
assert abs(mean_kinetic(-deep) / (1.5*sigma**2/deep) - 1) < 0.02
assert abs(states_below(-deep) / (rho(-deep)*sigma**2/deep) - 1) < 0.02

# Gradient correction from quantum and classical traces in one dimension.
# Here hbar=m=1 and the covariance length is 1.
points, length_1d, beta_1d, sigma_1d = 96, 12.0, 0.1, 10.0
spacing = length_1d / points
k = 2 * np.pi * np.fft.fftfreq(points, spacing)
kinetic = np.fft.ifft((k**2/2)[:, None]
                      * np.fft.fft(np.eye(points), axis=0), axis=0).real
kinetic = (kinetic + kinetic.T) / 2
quantum_trace = classical_trace = 0.0
for _ in range(1500):
    potential = sigma_1d * gaussian_field((points,), spacing, 1.0)
    levels = np.linalg.eigvalsh(kinetic + np.diag(potential))
    quantum_trace += np.exp(-beta_1d * levels).sum()
    classical_trace += (length_1d / np.sqrt(2*np.pi*beta_1d)
                        * np.exp(-beta_1d * potential).mean())
trace_reduction = 1 - quantum_trace / classical_trace
trace_formula = beta_1d**3 * sigma_1d**2 / 24
# Tolerance covers sampling noise and the next gradient order.
assert abs(trace_reduction / trace_formula - 1) < 0.12

# Uniform-field correction from exact Airy states, with hbar=m=force=beta=1
energy = np.linspace(-12, 45, 60001)
airy_length = 0.5**(1/3)
airy_density = airy(-energy / airy_length)[0]**2 / airy_length**2
airy_trace = np.trapezoid(np.exp(-energy) * airy_density, energy) \
    if hasattr(np, "trapezoid") else \
    np.trapz(np.exp(-energy) * airy_density, energy)
airy_ratio = airy_trace * np.sqrt(2*np.pi)
assert abs(airy_ratio - (1 + 1/24)) < 2e-3

# Detailed example at four standard deviations
eps = 4 * sigma
density = rho(-eps)
third = A * smear(-eps, np.sqrt, normal_third_derivative)
h = 0.0005
third_difference = (rho(-eps+2*h) - 2*rho(-eps+h)
                    + 2*rho(-eps-h) - rho(-eps-2*h)) / (2*h**3)
assert abs(third_difference / third - 1) < 2e-3
slope = (np.log(rho(-eps+h)) - np.log(rho(-eps-h))) / (2*h)
slope_formula = eps/sigma**2 + 1.5/eps
assert abs(slope / slope_formula - 1) < 0.03


def gradient_change(depth):
    third_here = A * smear(-depth, np.sqrt, normal_third_derivative)
    gradient2 = 3 * sigma**2 / corr_length**2
    return -hbar2_over_m * gradient2 / 24 * third_here / rho(-depth)


def gradient_leading(depth):
    return -hbar2_over_m * depth**3 / (8*corr_length**2*sigma**4)


assert abs(gradient_change(deep) / gradient_leading(deep) - 1) < 0.02
quantum_limit = (8*corr_length**2*sigma**4/hbar2_over_m)**(1/3)
force = read_field * 0.1                         # eV/nm
field_change = hbar2_over_m * force**2 / 24 * third / density
rms_gradient = np.sqrt(3) * sigma / corr_length

# Two-band estimate: hbar^2 k^2/(2m)=t(1+t/gap)
nonparabolic = A * smear(-eps, lambda t: np.sqrt(t*(1+t/gap))
                         * (1+2*t/gap))
nonparabolic_change = nonparabolic / density - 1
transverse = anisotropy**(-1/3)
longitudinal = anisotropy * transverse
inverse_mass_factor = (2/transverse + 1/longitudinal) / 3

# Thermal populations from the full local-average density
energies = np.linspace(-0.5, 0.9, 701)
densities = np.array([rho(e) for e in energies])
weights = np.full(energies.size, energies[1]-energies[0])
weights[[0, -1]] /= 2
boltzmann = densities * np.exp(-beta*(energies+fermi_depth))
fermi = densities / (np.exp(beta*(energies+fermi_depth))+1)
hole_boltzmann = np.sum(weights * boltzmann)
hole_fermi = np.sum(weights * fermi)
mean_energy = np.sum(weights * energies * boltzmann) / hole_boltzmann
flat_holes = A*np.sqrt(np.pi)/2*kT**1.5*np.exp(-beta*fermi_depth)
enhancement = hole_boltzmann / flat_holes
assert abs(enhancement / np.exp(beta**2*sigma**2/2) - 1) < 1e-4
assert abs(mean_energy - (1.5*kT-sigma**2/kT)) < 1e-5
thermal_gradient = -hbar2_over_m*beta**3*sigma**2/(8*corr_length**2)
occupancy = 1 / (np.exp(beta*(fermi_depth-eps))+1)

number_density = states_below(-eps)
cell_states = number_density * cell_side**3
correlation_volumes = cell_side**3 / ((2*np.pi)**1.5*corr_length**3)

print(f"Hole mass: {mass_ratio:.2f} electron masses")
print(f"RMS potential energy sigma: {sigma:.3f} eV")
print(f"Covariance length L: {corr_length:.1f} nm")
print(f"Rough gap: {gap:.2f} eV")
print(f"Fermi level from mean valence edge: {fermi_depth:.2f} eV")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Cell side: {cell_side:.1f} nm")
print(f"Read field: {read_field:.3f} MV/cm")
print(f"hbar^2/m: {hbar2_over_m:.5f} eV nm^2")
print(f"Band constant A: {A*to_cm3:.4e} cm^-3 eV^-3/2")
print("Tail table: densities in cm^-3 eV^-1; first-order change in percent")
print("eps/sigma  eps(eV)  local average  asymptotic  ratio  gradient change")
for x in (2, 3, 4, 5):
    e = x * sigma
    print(f"{x:2d}  {e:.2f}  {rho(-e)*to_cm3:.4e}  {tail(e)*to_cm3:.4e}"
          f"  {rho(-e)/tail(e):.4f}  {100*gradient_change(e):.2f}")
print(f"Detailed binding energy: {eps:.3f} eV")
print(f"Gaussian factor there: {np.exp(-eps**2/(2*sigma**2)):.4e}")
print(f"Lower bound on exact/asymptotic: {1-15*sigma**2/(8*eps**2):.4f}")
print(f"Mean local kinetic energy: {mean_kinetic(-eps):.5f} eV")
print(f"Its leading formula: {1.5*sigma**2/eps:.5f} eV")
print(f"Log slope, local average: {slope:.3f} eV^-1")
print(f"Log slope, leading formula: {slope_formula:.3f} eV^-1")
print(f"States deeper than this: {number_density*to_cm3:.4e} cm^-3")
print(f"Leading estimate: {tail(eps)*sigma**2/eps*to_cm3:.4e} cm^-3")
print(f"Expected deep states per cell, local average: {cell_states:.5f}")
print(f"Correlation volumes per cell: {correlation_volumes:.3f}")
print(f"Leading gradient change: {100*gradient_leading(eps):.2f} percent")
print(f"Depth where leading change is unity: {quantum_limit:.3f} eV")
print(f"RMS internal gradient: {rms_gradient*10:.4f} MV/cm")
print(f"Read-field density change at fixed depth below the local mean edge: {100*field_change:+.2f} percent")
print(f"Nonparabolic density change: {100*nonparabolic_change:+.2f} percent")
print(f"Mass anisotropy tested: {anisotropy:.1f} to 1, one heavy axis, same DOS mass")
print(f"Gradient correction factor from it: {inverse_mass_factor:.3f}")
print(f"Density factor if mass is halved: {0.5**1.5:.3f}")
print(f"Hole occupancy at detailed depth: {occupancy:.4e}")
print(f"Thermal hole density, Boltzmann: {hole_boltzmann*to_cm3:.4e} cm^-3")
print(f"Fermi correction to it: {100*(hole_fermi/hole_boltzmann-1):+.4f} percent")
print(f"Population gain over flat band: {enhancement:.3f}")
print(f"Mean thermal hole energy: {mean_energy:.5f} eV")
print(f"Thermal gradient correction: {100*thermal_gradient:.2f} percent")
print(f"Plane-wave count/formula: {counted/predicted:.5f}")
print(f"Random-field density/quadrature: {field_ratio:.4f}")
print(f"Random-field squared gradient/formula: {gradient_ratio:.4f}")
print(f"Deep power from 20 to 22 sigma: {power:.4f}")
print(f"Quantum trace reduction: {trace_reduction:.6f}")
print(f"Leading trace formula: {trace_formula:.6f}")
print(f"Airy trace/free trace: {airy_ratio:.6f}")
print("checks complete")
```

It prints:

```
Hole mass: 1.00 electron masses
RMS potential energy sigma: 0.050 eV
Covariance length L: 10.0 nm
Rough gap: 0.70 eV
Fermi level from mean valence edge: 0.35 eV
Temperature: 300 K; kT: 0.02585 eV
Cell side: 20.0 nm
Read field: 0.050 MV/cm
hbar^2/m: 0.07620 eV nm^2
Band constant A: 6.8122e+21 cm^-3 eV^-3/2
Tail table: densities in cm^-3 eV^-1; first-order change in percent
eps/sigma  eps(eV)  local average  asymptotic  ratio  gradient change
 2  0.10  1.9010e+19  2.5769e+19  0.7377  -1.88
 3  0.15  9.7770e+17  1.1514e+18  0.8492  -5.81
 4  0.20  2.0422e+16  2.2583e+16  0.9043  -13.17
 5  0.25  1.6778e+14  1.7951e+14  0.9346  -25.10
Detailed binding energy: 0.200 eV
Gaussian factor there: 3.3546e-04
Lower bound on exact/asymptotic: 0.8828
Mean local kinetic energy: 0.01656 eV
Its leading formula: 0.01875 eV
Log slope, local average: 86.622 eV^-1
Log slope, leading formula: 87.500 eV^-1
States deeper than this: 2.2540e+14 cm^-3
Leading estimate: 2.8229e+14 cm^-3
Expected deep states per cell, local average: 0.00180
Correlation volumes per cell: 0.508
Leading gradient change: -12.19 percent
Depth where leading change is unity: 0.403 eV
RMS internal gradient: 0.0866 MV/cm
Read-field density change at fixed depth below the local mean edge: +4.39 percent
Nonparabolic density change: +5.99 percent
Mass anisotropy tested: 4.0 to 1, one heavy axis, same DOS mass
Gradient correction factor from it: 1.191
Density factor if mass is halved: 0.354
Hole occupancy at detailed depth: 3.0116e-03
Thermal hole density, Boltzmann: 2.1484e+14 cm^-3
Fermi correction to it: -0.0127 percent
Population gain over flat band: 6.491
Mean thermal hole energy: -0.05793 eV
Thermal gradient correction: -1.38 percent
Plane-wave count/formula: 1.00134
Random-field density/quadrature: 1.0059
Random-field squared gradient/formula: 1.0017
Deep power from 20 to 22 sigma: -1.4916
Quantum trace reduction: 0.004120
Leading trace formula: 0.004167
Airy trace/free trace: 1.042547
checks complete
```
